# Why a uniform ferroelectric layer can polarize at zero displacement: test program

```python
"""
Result under test: a uniform ferroelectric layer held at displacement D = 0
polarizes spontaneously when its Landau coefficient a < 0 obeys |a| > 1/eps_b.
  P      soft-mode polarization, Landau energy a P^2/2 + b P^4/4 (b > 0)
  p      linear background polarization, eps_b = kappa*eps0 its permittivity
  Ps     sqrt(|a|/b), spontaneous polarization at zero field
  r      |a|*eps_b, the control ratio; predicted threshold r = 1
Reduced units: P, p, D in Ps; field in Ps/eps_b; energy density in Ps^2/eps_b.
In these units a = -r, b = r, eps_b = 1 and eps0 = 1/kappa.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar


def energy(v, a, b, kappa, D=0.0):
    """Landau energy + background polarization energy + vacuum field energy."""
    P, p = v
    return (a*P**2/2 + b*P**4/4 + p**2/(2*(1 - 1/kappa))
            + kappa*(D - P - p)**2/2)


def gradient(v, a, b, kappa, D=0.0):
    P, p = v
    field = kappa*(D - P - p)
    return np.array([a*P + b*P**3 - field, p/(1 - 1/kappa) - field])


def hessian(fun, point, h=1e-3):
    """Second differences of a scalar function."""
    n = len(point)
    H = np.zeros((n, n))
    step = h*np.eye(n)
    for i in range(n):
        for j in range(n):
            H[i, j] = (fun(point + step[i] + step[j])
                       - fun(point + step[i] - step[j])
                       - fun(point - step[i] + step[j])
                       + fun(point - step[i] - step[j]))/(4*h*h)
    return H


def relax(r, kappa):
    """Minimum at D = 0 (P >= 0 chosen) and permittivity dD/dE there."""
    start = minimize(energy, [0.3, -0.25], args=(-r, r, kappa),
                     jac=gradient, method="BFGS").x
    if start[0] < 0:
        start = -start

    def state(D):
        return fsolve(gradient, start, args=(-r, r, kappa, D), xtol=1e-13)

    v = state(0.0)
    H = hessian(lambda u: energy(u, -r, r, kappa), v)
    assert np.linalg.eigvalsh(H)[0] > 0
    d = 1e-4
    fields = [kappa*(D - state(D).sum()) for D in (-d, d)]
    return v[0], v[1], 2*d/(fields[1] - fields[0])


# ---- gradient agrees with the energy it is meant to derive from
v0, h0 = np.array([0.4, -0.2]), 1e-5
for i in range(2):
    e = h0*np.eye(2)[i]
    slope = (energy(v0 + e, -1.3, 1.3, 20, 0.1)
             - energy(v0 - e, -1.3, 1.3, 20, 0.1))/(2*h0)
    assert abs(slope - gradient(v0, -1.3, 1.3, 20, 0.1)[i]) < 1e-7

# ---- threshold of instability at D = 0 from Hessian eigenvalues
thresholds = []
for kappa in (5.0, 20.0):
    def lowest(a):
        f = lambda v: energy(v, a, 1.0, kappa)
        return np.linalg.eigvalsh(hessian(f, np.zeros(2)))[0]
    thresholds.append(-brentq(lowest, -3, -0.2))
    assert abs(thresholds[-1] - 1) < 1e-4

# ---- threshold with a series dielectric at zero total voltage
series = []
for k in (0.1, 1.0, 5.0):      # k = eps_d*t_f/(t_d*eps_b)
    def lowest_series(a):
        f = lambda u: energy(u[:2], a, 1.0, 20.0, u[2]) + u[2]**2/(2*k)
        return np.linalg.eigvalsh(hessian(f, np.zeros(3)))[0]
    series.append((k, -brentq(lowest_series, -3, -0.01)))
    assert abs(series[-1][1] - 1/(1 + k)) < 1e-4

# ---- polarization and permittivity at D = 0 for several ratios
table = []
for r in (0.8, 1.1, 1.25, 1.4, 1.6, 2.0):
    P, p, eps = relax(r, 20.0)
    P_formula = np.sqrt(1 - 1/r) if r > 1 else 0.0
    eps_formula = (2*r - 2)/(2*r - 3) if r > 1 else 1 - 1/r
    assert abs(P - P_formula) < 1e-6
    assert abs(eps/eps_formula - 1) < 1e-3
    table.append((r, P, eps))


# ---- range of D with two states stable to uniform changes, from real roots
def fold(r):
    return 2/(3*np.sqrt(3))*(r - 1)**1.5/np.sqrt(r)


for r in (1.2, 1.6, 2.5):
    for factor, expected in ((0.99, 3), (1.01, 1)):
        roots = np.roots([r, 0, 1 - r, -factor*fold(r)])
        assert np.sum(np.abs(roots.imag) < 1e-7) == expected

# ---- first-order layer: b = -1, sixth-order coefficient 1
grid = np.linspace(0, 2, 20001)


def lowest_first_order(A):     # A = a + 1/eps_b
    a = A - 1
    return np.min(a*grid**2/2 - grid**4/4 + grid**6/6 + grid**2/2)


A_star = 3/16
assert lowest_first_order(0.97*A_star) < -1e-4
assert lowest_first_order(1.03*A_star) == 0.0


# ---- stripes P = mean + amp*cos(q x) in a layer of thickness t, x = q t
# (single cosine, uniform through the thickness, permittivity eps_b outside)
def K_formula(x):
    return (1 - np.exp(-x))/x


def K_poisson(x, n=400):
    """Mean depolarizing field per unit amplitude from Poisson's equation."""
    margin = int(np.ceil(12/x*n))
    cells = n + 2*margin
    h = 1/n
    pol = np.zeros(cells)
    pol[margin:margin + n] = 1.0
    ab = np.zeros((3, cells - 1))
    ab[0, 1:] = ab[2, :-1] = 1/h**2
    ab[1] = -2/h**2 - x**2
    phi = np.zeros(cells + 1)
    phi[1:-1] = solve_banded((1, 1), ab, np.diff(pol)/h)
    return np.mean(np.diff(phi)[margin:margin + n]/h)


for x in (0.5, 2.0, 5.0):
    assert abs(K_poisson(x)/K_formula(x) - 1) < 1e-3

phase = 2*np.pi*np.arange(256)/256


def stripe_energy(r, mean, amp, x, g, K):
    """Energy density at mean D = 0; g = G*eps_b/t^2 gradient coefficient."""
    pol = mean + amp*np.cos(phase)
    slope = -x*amp*np.sin(phase)
    local = np.mean(-r*pol**2/2 + r*pol**4/4 + g*slope**2/2)
    return local + mean**2/2 + K*amp**2/4


# ---- worked example: rough hyperferroelectric regime
eps0, q_e, kB = const.epsilon_0, const.e, const.k
kappa_h, a_h, Ps_h = 20.0, -9.0e9, 0.10
t_h, gap, mass, T, G = 2.0e-9, 1.0, 0.1, 300.0, 1.0e-10
eps_b = kappa_h*eps0
r_h = -a_h*eps_b
P_red, p_red, eps_red = relax(r_h, kappa_h)
P_h = P_red*Ps_h
P_total = (P_red + p_red)*Ps_h
E_h = -P_total/eps0            # D = 0
assert abs(E_h*eps_b/P_h + 1) < 1e-6
assert abs(P_total*kappa_h/P_h - 1) < 1e-6
drop = abs(E_h)*t_h
D_c = fold(r_h)*Ps_h
unit = Ps_h**2/eps_b
depth = -energy([P_red, p_red], -r_h, r_h, kappa_h)*unit
b_h = -a_h/Ps_h**2
assert abs(depth/((a_h + 1/eps_b)**2/(4*b_h)) - 1) < 1e-6
barrier = depth*t_h*(10e-9)**2  # whole area at once; a small patch needs far less

# thermal carriers where the band edge comes closest to the Fermi level
# (classical profile, an upper bound: confinement lowers the density strongly)
assert drop < gap
edge = (gap - drop)/2*q_e
kT = kB*T
m = mass*const.m_e
Nc = 2*(m*kT/(2*np.pi*const.hbar**2))**1.5
density = Nc*np.exp(-edge/kT)
dos = (2*m/const.hbar**2)**1.5/(2*np.pi**2)*kT**1.5
direct = dos*quad(lambda u: np.sqrt(u)/(np.exp(u + edge/kT) + 1), 0, 40)[0]
assert abs(density/direct - 1) < 0.02      # Boltzmann against Fermi-Dirac
sheet = density*kT/(q_e*abs(E_h))
profile = quad(lambda z: density*np.exp(-q_e*abs(E_h)*z*1e-9/kT), 0,
               t_h*1e9)[0]*1e-9
assert abs(sheet/profile - 1) < 1e-3

# stripes in a laterally wide layer
g = G*eps_b/t_h**2
best = minimize_scalar(lambda x: K_formula(x) + g*x*x, bounds=(0.05, 40),
                       method="bounded")
x_best, cost = best.x, best.fun
K_num = K_poisson(x_best)
stiff = {}
for r in (1.25, r_h):
    mean = np.sqrt(1 - 1/r)
    amp = 1e-3
    rise = (stripe_energy(r, mean, amp, x_best, g, K_num)
            - stripe_energy(r, mean, 0.0, x_best, g, K_num))
    stiff[r] = 4*rise/amp**2
    assert abs(stiff[r] - (2*r - 3 + cost)) < 2e-3
assert stiff[1.25] < 0 < stiff[r_h]
stripe = minimize_scalar(
    lambda A: stripe_energy(r_h, 0.0, A, x_best, g, K_num),
    bounds=(0.1, 3), method="bounded")
assert abs(stripe.fun/(-(cost - r_h)**2/(6*r_h)) - 1) < 5e-3
stripe_depth = -stripe.fun*unit

# ---- contrast: rough hafnia-zirconia regime
kappa_z, a_z = 10.0, -1.0e9
r_z = -a_z*kappa_z*eps0
P_z, p_z, eps_z = relax(r_z, kappa_z)
assert abs(P_z) < 1e-6 and eps_z < 0
assert abs(eps_z*kappa_z*eps0/(kappa_z*eps0 + 1/a_z) - 1) < 1e-3

print("GENERAL RESULTS (reduced units)")
for kappa, th in zip((5, 20), thresholds):
    print(f"threshold |a|*eps_b at D=0, kappa_b={kappa}: {th:.4f}")
for k, th in series:
    print(f"series dielectric, eps_d*t_f/(t_d*eps_b)={k}: threshold {th:.4f}")
for r, P, eps in table:
    print(f"r={r:.2f}: P/Ps={abs(P):.4f}, eps/eps_b={eps:.3f}")
print(f"first-order layer, b=-1, c=1: a+1/eps_b limit {A_star:.4f}")
print("EXAMPLE, rough hyperferroelectric regime")
print(f"inputs: kappa_b={kappa_h:.0f}, a={a_h:.2e} m/F, t={t_h*1e9:.1f} nm")
print(f"zero-field polarization Ps: {Ps_h*100:.1f} uC/cm2")
print(f"quartic coefficient b: {b_h:.2e} m^5/(F C^2)")
print(f"inverse background permittivity: {1/eps_b:.3e} m/F")
print(f"a + 1/eps_b: {a_h + 1/eps_b:.3e} m/F")
print(f"ratio r: {r_h:.4f}")
print(f"P at D=0: {P_h*100:.3f} uC/cm2 ({P_red:.4f} Ps)")
print(f"total polarization at D=0: {P_total*100:.4f} uC/cm2")
print(f"internal field: {E_h/1e8:.3f} MV/cm")
print(f"voltage drop across layer: {drop:.3f} V")
print(f"relative permittivity on polarized branch: {eps_red*kappa_h:.1f}")
print(f"two states, uniform changes only, for |D| below: {D_c*100:.3f} uC/cm2")
print(f"same as sheet charge: {D_c/q_e/1e4:.2e} e/cm2")
print(f"well depth at D=0: {depth/1e6:.3f} MJ/m3")
print("NEGLECTED EFFECTS, same example")
print(f"inputs: gap={gap:.1f} eV, mass={mass:.1f} m_e, T={T:.0f} K")
print(f"thickness where drop equals gap: {gap/abs(E_h)*1e9:.2f} nm")
print(f"band edge to Fermi level at face: {edge/q_e:.3f} eV")
print(f"thermal carriers at face, classical upper bound: {sheet/1e4:.1e} per cm2")
print(f"barrier if a whole 10 nm x 10 nm layer reverses uniformly: {barrier/q_e:.2f} eV")
print(f"same uniform-reversal barrier over kT: {barrier/kT:.0f}")
print(f"gradient coefficient G: {G:.1e} J m3/C2")
print(f"single-cosine stripe period of least cost: {2*np.pi/x_best*t_h*1e9:.2f} nm")
print(f"stripe depolarizing+gradient cost: {cost:.3f} /eps_b")
print(f"stripe stiffness of uniform state: {stiff[r_h]:.3f} /eps_b")
print(f"same stiffness if r=1.25: {stiff[1.25]:.3f} /eps_b")
print(f"single-cosine stripe well depth: {stripe_depth/1e6:.2f} MJ/m3")
print(f"single-cosine stripe depth over uniform depth: {stripe_depth/depth:.2f}")
print("CONTRAST, rough hafnia-zirconia regime")
print(f"inputs: kappa_b={kappa_z:.0f}, a={a_z:.1e} m/F")
print(f"inverse background permittivity: {1/(kappa_z*eps0):.3e} m/F")
print(f"ratio r: {r_z:.4f}; P/Ps at D=0: {abs(P_z):.4f}")
print(f"relative permittivity at D=0: {eps_z*kappa_z:.1f}")
print(f"kappa_b needed for r=1: {1/(-a_z*eps0):.0f}")
print("every check passed")
```

Printed output:

```
GENERAL RESULTS (reduced units)
threshold |a|*eps_b at D=0, kappa_b=5: 1.0000
threshold |a|*eps_b at D=0, kappa_b=20: 1.0000
series dielectric, eps_d*t_f/(t_d*eps_b)=0.1: threshold 0.9091
series dielectric, eps_d*t_f/(t_d*eps_b)=1.0: threshold 0.5000
series dielectric, eps_d*t_f/(t_d*eps_b)=5.0: threshold 0.1667
r=0.80: P/Ps=0.0000, eps/eps_b=-0.250
r=1.10: P/Ps=0.3015, eps/eps_b=-0.250
r=1.25: P/Ps=0.4472, eps/eps_b=-1.000
r=1.40: P/Ps=0.5345, eps/eps_b=-4.000
r=1.60: P/Ps=0.6124, eps/eps_b=6.000
r=2.00: P/Ps=0.7071, eps/eps_b=2.000
first-order layer, b=-1, c=1: a+1/eps_b limit 0.1875
EXAMPLE, rough hyperferroelectric regime
inputs: kappa_b=20, a=-9.00e+09 m/F, t=2.0 nm
zero-field polarization Ps: 10.0 uC/cm2
quartic coefficient b: 9.00e+11 m^5/(F C^2)
inverse background permittivity: 5.647e+09 m/F
a + 1/eps_b: -3.353e+09 m/F
ratio r: 1.5938
P at D=0: 6.104 uC/cm2 (0.6104 Ps)
total polarization at D=0: 0.3052 uC/cm2
internal field: -3.447 MV/cm
voltage drop across layer: 0.689 V
relative permittivity on polarized branch: 126.7
two states, uniform changes only, for |D| below: 1.395 uC/cm2
same as sheet charge: 8.71e+12 e/cm2
well depth at D=0: 3.123 MJ/m3
NEGLECTED EFFECTS, same example
inputs: gap=1.0 eV, mass=0.1 m_e, T=300 K
thickness where drop equals gap: 2.90 nm
band edge to Fermi level at face: 0.155 eV
thermal carriers at face, classical upper bound: 1.5e+07 per cm2
barrier if a whole 10 nm x 10 nm layer reverses uniformly: 3.90 eV
same uniform-reversal barrier over kT: 151
gradient coefficient G: 1.0e-10 J m3/C2
single-cosine stripe period of least cost: 2.64 nm
stripe depolarizing+gradient cost: 0.309 /eps_b
stripe stiffness of uniform state: 0.496 /eps_b
same stiffness if r=1.25: -0.191 /eps_b
single-cosine stripe well depth: 9.75 MJ/m3
single-cosine stripe depth over uniform depth: 3.12
CONTRAST, rough hafnia-zirconia regime
inputs: kappa_b=10, a=-1.0e+09 m/F
inverse background permittivity: 1.129e+10 m/F
ratio r: 0.0885; P/Ps at D=0: 0.0000
relative permittivity at D=0: -102.9
kappa_b needed for r=1: 113
every check passed
```
